# Self-consistent harmonic susceptibility of one quartic soft mode, benchmarked exactly: verification in Python

```python
"""Self-consistent harmonic approximation (SCHA) of one quartic quantum mode.

H = p^2/(2M) + a x^2/2 + b x^4/4 - f x.  Result under test: the static SCHA
susceptibility is 1/chi = K + 18 b^2 X^2 s'/(1 - 3 b s'), where X is the centre,
s(K) the thermal variance of an oscillator of stiffness K, s' = ds/dK, and
K = a + 3 b X^2 + 3 b s(K).  It is compared with the exact isothermal response.
Units: eV, angstrom; T is an energy inside functions; h2 = hbar^2/M in eV A^2.
"""
import math
from collections import namedtuple
import numpy as np
from scipy import constants as c
from scipy.integrate import quad
from scipy.optimize import brentq, minimize

Mode = namedtuple("Mode", "a b h2")
KB = c.k / c.e
E2_EPS0 = c.e / c.epsilon_0 * 1e10          # e^2/epsilon_0 in eV A


def width(m, K, T):
    """Variance of the trial oscillator and its derivative with respect to K."""
    w = math.sqrt(m.h2 * K)
    y = w / (2 * T)
    s = m.h2 / (2 * w) / math.tanh(y)
    # beyond y = 300 the second term is far below rounding
    ds = -s / (2 * K) - m.h2 / (8 * T * K * math.sinh(min(y, 300.0)) ** 2)
    return s, ds


def solve_K(m, X, T):
    """Newton iteration from the classical root; iterates must rise."""
    k0 = m.a + 3 * m.b * X * X
    r = math.sqrt(k0 * k0 + 12 * m.b * T)
    K = (k0 + r) / 2 if k0 > 0 else 6 * m.b * T / (r - k0)
    for count in range(1, 200):
        s, ds = width(m, K, T)
        step = -(K - k0 - 3 * m.b * s) / (1 - 3 * m.b * ds)
        assert step > -1e-10 * K, "Newton iterates are not monotone"
        K += step
        if abs(step) < 1e-12 * K:
            return K, count
    raise RuntimeError("no convergence")


def free_energy(m, X, K, T):
    s = width(m, K, T)[0]
    w = math.sqrt(m.h2 * K)
    pot = m.a / 2 * (X**2 + s) + m.b / 4 * (X**4 + 6 * X**2 * s + 3 * s**2)
    return w / 2 + T * math.log1p(-math.exp(-w / T)) + pot - K * s / 2


def restoring(m, X, T):
    s = width(m, solve_K(m, X, T)[0], T)[0]
    return X * (m.a + m.b * X * X + 3 * m.b * s)


def centre(m, f, T):
    return brentq(lambda X: restoring(m, X, T) - f, 0.0, 0.6, xtol=1e-14)


def curvature(m, X, T):
    K = solve_K(m, X, T)[0]
    ds = width(m, K, T)[1]
    return K + 18 * m.b**2 * X**2 * ds / (1 - 3 * m.b * ds)


def broken_state(m, T):
    """Stable zero-field solution with X > 0, or None."""
    phi = lambda K: K + 6 * m.b * width(m, K, T)[0]
    Kmin = brentq(lambda K: 1 + 6 * m.b * width(m, K, T)[1], 1e-4, 1e4)
    if m.a >= 0 or phi(Kmin) >= -2 * m.a:
        return None
    K = brentq(lambda q: phi(q) + 2 * m.a, Kmin, -2 * m.a, xtol=1e-13)
    return math.sqrt(K / (2 * m.b)), K


def broken_minus_symmetric(m, T):
    state = broken_state(m, T)
    if state is None:
        return 1.0
    return free_energy(m, *state, T) - free_energy(m, 0, solve_K(m, 0, T)[0], T)


GRID = np.linspace(-0.7, 0.7, 201)


def spectrum(m, f=0.0):
    """Diagonalisation on a sinc grid: levels, x matrix, <n|x^2|n>."""
    n, dx = len(GRID), GRID[1] - GRID[0]
    d = np.subtract.outer(np.arange(n), np.arange(n))
    kin = np.where(d == 0, np.pi**2 / 3, 2.0 / np.where(d == 0, 1, d) ** 2)
    H = m.h2 / (2 * dx**2) * kin * np.where(d % 2 == 0, 1, -1)
    H = H + np.diag(m.a / 2 * GRID**2 + m.b / 4 * GRID**4 - f * GRID)
    E, U = np.linalg.eigh(H)
    return E, U.T @ (GRID[:, None] * U), (U**2).T @ GRID**2


def thermal(spec, T):
    """Free energy, <x>, <x^2>, isothermal chi, isolated-system chi."""
    E, x, x2 = spec
    weight = np.exp(-(E - E[0]) / T)
    Z = weight.sum()
    p = weight / Z
    i, j = np.triu_indices(len(E), 1)
    gap = np.maximum(E[j] - E[i], 1e-14)
    isolated = np.sum(2 * x[i, j]**2 * p[i] * -np.expm1(-gap / T) / gap)
    diag = np.diag(x)
    mean = p @ diag
    iso = isolated + (p @ diag**2 - mean**2) / T
    return E[0] - T * math.log(Z), mean, p @ x2, iso, isolated


def classical_chi(m, T):
    x = np.linspace(-1, 1, 20001)
    v = m.a / 2 * x**2 + m.b / 4 * x**4
    q = np.exp(-(v - v.min()) / T)
    return (q @ x**2) / q.sum() / T


mass_u = 24.0
h2 = c.hbar**2 / (mass_u * c.atomic_mass * c.e) * 1e20
main = Mode(-2.0, 150.0, h2)
deep = Mode(-4.0, 150.0, h2)
charge, volume = 7.0, 64.0
field_MVcm = 1.0
force = charge * field_MVcm * 1e8 * 1e-10    # eV/A
T300 = 300 * KB

print(f"mass {mass_u:.0f} u, hbar^2/M = {h2:.4e} eV A^2")
for name, m in (("main", main), ("deep", deep)):
    print(f"{name}: a {m.a:.1f} eV/A^2, b {m.b:.0f} eV/A^4, well depth "
          f"{m.a**2/(4*m.b):.5f} eV, minimum {math.sqrt(-m.a/m.b):.4f} A")

# Spectrum against an independent oscillator basis.
spec = spectrum(main)
Kref, nb = 8.0, 100
wref = math.sqrt(h2 * Kref)
lad = np.diag(np.sqrt(np.arange(1, nb + 10)), 1)
xb = math.sqrt(h2 / (2 * wref)) * (lad + lad.T)
xb2 = xb @ xb
Hb = (np.diag(wref * (np.arange(nb + 10) + 0.5))
      + (main.a - Kref) / 2 * xb2 + main.b / 4 * xb2 @ xb2)[:nb, :nb]
assert np.allclose(np.linalg.eigvalsh(Hb)[:8], spec[0][:8], atol=1e-9, rtol=0)

# SCHA equations against direct minimisation, quadrature and level sums.
nodes, wts = np.polynomial.hermite_e.hermegauss(8)
wts = wts / wts.sum()
levels = np.arange(600) + 0.5


def trial_functional(v):
    X, K = v[0], math.exp(v[1])
    w = math.sqrt(h2 * K)
    q = np.exp(-w * levels / T300)
    s = (q @ levels) / q.sum() * h2 / w
    x = X + math.sqrt(s) * nodes
    extra = (main.a / 2 * x**2 + main.b / 4 * x**4 - force * x
             - K / 2 * (x - X)**2)
    return -T300 * math.log(q.sum()) + wts @ extra


best = minimize(trial_functional, [0.02, 1.0], method="Nelder-Mead",
                options=dict(xatol=1e-9, fatol=1e-16, maxiter=3000))
Xf = centre(main, force, T300)
Kf = solve_K(main, Xf, T300)[0]
assert abs(best.x[0] - Xf) < 1e-5
assert abs(math.exp(best.x[1]) / Kf - 1) < 1e-4
assert abs(best.fun - (free_energy(main, Xf, Kf, T300) - force * Xf)) < 1e-9

# Benchmark across temperature.
df = 1e-4
plus, minus = spectrum(main, df), spectrum(main, -df)
print("T: chi exact, chi SCHA (A^2/eV), error; Newton steps")
rows = []
for TK in (10, 50, 100, 200, 300, 500, 1000):
    T = TK * KB
    F, _, x2, chi, isolated = thermal(spec, T)
    K, steps = solve_K(main, 0, T)
    s = width(main, K, T)[0]
    fd = (thermal(plus, T)[1] - thermal(minus, T)[1]) / (2 * df)
    assert abs(fd / chi - 1) < 1e-4
    assert abs(isolated / chi - 1) < 1e-8
    assert free_energy(main, 0, K, T) > F
    lower = 1 / (main.a + 3 * main.b * x2)
    assert lower < chi < x2 / T * (1 + 1e-9)
    assert lower < 1 / K < chi
    assert all(curvature(main, X, T) > 0 for X in np.linspace(0, 0.4, 41))
    rows.append((TK, x2, s, lower, classical_chi(main, T)))
    print(f"{TK} K: {chi:.4f}, {1/K:.4f}, {100*(1/K/chi-1):.1f} %; {steps}")
    if TK == 10:
        gap_line = (f"10 K: exact gap {spec[0][1]-spec[0][0]:.5f} eV, "
                    f"SCHA quantum {math.sqrt(h2*K):.5f} eV")
    if TK == 300:
        chi300, K300 = chi, K
assert abs(rows[-1][4] / thermal(spec, 1000 * KB)[3] - 1) < 0.03
print("T: <x^2> exact, SCHA (A^2); lower bound, classical chi (A^2/eV)")
for TK, x2, s, lower, cl in rows:
    print(f"{TK} K: {x2:.5f}, {s:.5f}; {lower:.4f}, {cl:.4f}")
print(gap_line)

# Classical high-temperature limit of the ratio SCHA/exact.
Thot = 1e6
root = math.sqrt(main.b * Thot)
boltz = lambda u: math.exp(-main.a * u * u / (2 * root) - u**4 / 4)
mean_u2 = quad(lambda u: u * u * boltz(u), -8, 8)[0] / quad(boltz, -8, 8)[0]
ratio = math.gamma(0.25) / (2 * math.sqrt(3) * math.gamma(0.75))
assert abs(root / solve_K(main, 0, Thot)[0] / mean_u2 - ratio) < 1e-3
print(f"high-T limit of chi SCHA/exact: {ratio:.4f}")

# Tuning by a field.
print(f"field {field_MVcm:.0f} MV/cm, charge {charge:.0f} e: "
      f"force {force:.3f} eV/A")
shifted = spectrum(main, force)
up, down = spectrum(main, force + df), spectrum(main, force - df)
for TK in (10, 300):
    T = TK * KB
    _, xm, _, chi, isolated = thermal(shifted, T)
    fd = (thermal(up, T)[1] - thermal(down, T)[1]) / (2 * df)
    assert abs(fd / chi - 1) < 1e-4
    X = centre(main, force, T)
    chis = 1 / curvature(main, X, T)
    fds = (centre(main, force + df, T) - centre(main, force - df, T)) / (2 * df)
    assert abs(fds / chis - 1) < 1e-4
    K = solve_K(main, X, T)[0]
    assert abs(fds * K - 1) > 1e-2 and isolated < chi
    print(f"{TK} K in field: <x> exact {xm:.4f}, SCHA {X:.4f} A")
    print(f"  chi exact {chi:.4f}, SCHA {chis:.4f}, bare 1/K {1/K:.4f}, "
          f"isolated {isolated:.4f} A^2/eV")

# False order of the SCHA in deep wells.
a_fold = -1.5 * (3 * main.b * math.sqrt(h2) / 2) ** (2 / 3)
for factor, exists in ((0.99, False), (1.01, True)):
    m = Mode(a_fold * factor, main.b, h2)
    low = min(restoring(m, X, KB) / X for X in np.linspace(0.02, 0.2, 361))
    assert (low < 0) == exists
a_cross = brentq(lambda a: broken_minus_symmetric(Mode(a, main.b, h2), 5 * KB),
                 -6, -2, xtol=1e-10)
T_false = brentq(lambda t: broken_minus_symmetric(deep, t * KB), 20, 300,
                 xtol=1e-9)
assert abs(broken_minus_symmetric(deep, T_false * KB)) < 1e-9
print(f"broken solution at T=0 for a below {a_fold:.3f} eV/A^2")
print(f"broken solution lowest at 5 K for a below {a_cross:.3f} eV/A^2")
print(f"deep case: false SCHA transition at {T_false:.1f} K")
dspec = spectrum(deep)
for TK in (20, 300):
    T = TK * KB
    F, _, _, chi, _ = thermal(dspec, T)
    K = solve_K(deep, 0, T)[0]
    assert free_energy(deep, 0, K, T) > F
    state = broken_state(deep, T)
    text = "none"
    if state is not None:
        assert abs(solve_K(deep, state[0], T)[0] / state[1] - 1) < 1e-8
        assert free_energy(deep, *state, T) > F
        text = f"{1/curvature(deep, state[0], T):.4f}"
    print(f"deep {TK} K: chi exact {chi:.4f}, symmetric {1/K:.4f}, "
          f"broken {text} A^2/eV")

# Neglected effect: several cells moving rigidly together.
print("locked cells at 300 K: chi per cell (A^2/eV)")
for N in (1, 2, 4, 8):
    m = Mode(N * main.a, N * main.b, h2 / N)
    chi = N * thermal(spectrum(m), T300)[3]
    fd = thermal(spectrum(m, N * df), T300)[1] / df
    assert abs(fd / chi - 1) < 1e-3
    ordered = broken_minus_symmetric(m, T300) < 0
    X = broken_state(m, T300)[0] if ordered else 0.0
    print(f"N={N}: exact {chi:.4f}, SCHA {N/curvature(m, X, T300):.4f} "
          f"({'broken' if ordered else 'symmetric'})")

# Neglected effect: three equivalent polar components, V = a r^2/2 + b r^4/4.
s = 0.01
g = math.sqrt(s) * nodes
gx, gy, gz = np.meshgrid(g, g, g, indexing="ij")
w3 = np.einsum("i,j,k->ijk", wts, wts, wts)


def smeared(shift):
    r2 = (gx + shift)**2 + gy**2 + gz**2
    return np.sum(w3 * (main.a / 2 * r2 + main.b / 4 * r2**2))


second = (smeared(1e-3) - 2 * smeared(0) + smeared(-1e-3)) / 1e-6
assert abs(second - (main.a + 5 * main.b * s)) < 1e-3
K3 = solve_K(Mode(main.a, 5 * main.b / 3, h2), 0, T300)[0]
print(f"300 K SCHA chi: one component {1/K300:.4f}, three {1/K3:.4f} A^2/eV")

# Neglected effect: depolarising field from an interface layer.
film, layer, eps_layer, eps_film = 10.0, 0.5, 4.0, 5.0
coupling = charge**2 * E2_EPS0 / volume
k_dep = coupling * layer / (eps_layer * film + eps_film * layer)
E_film = np.linalg.solve([[film, layer], [-eps_film, eps_layer]],
                         [0, charge * E2_EPS0 / volume])[0]
assert abs(-charge * E_film / k_dep - 1) < 1e-10
chi_eff = chi300 / (1 + k_dep * chi300)
x_self = brentq(lambda x: thermal(spectrum(main, df - k_dep * x), T300)[1] - x,
                0, 2 * df * chi300, xtol=1e-13)
assert abs(x_self / df / chi_eff - 1) < 1e-4
print(f"cell volume {volume:.0f} A^3, film {film:.0f} nm, "
      f"layer {layer:.1f} nm")
print(f"permittivity: layer {eps_layer:.0f}, film background {eps_film:.0f}")
print(f"depolarising stiffness {k_dep:.4f} eV/A^2")
print(f"300 K exact chi with layer {chi_eff:.4f} A^2/eV")
print(f"300 K mode permittivity: exact {coupling*chi300:.1f}, "
      f"SCHA {coupling/K300:.1f}")
print(f"voltage over film at {field_MVcm:.0f} MV/cm: "
      f"{field_MVcm*1e8*film*1e-9:.2f} V")
print("no test failed")
```

Printed output:

```
mass 24 u, hbar^2/M = 1.7417e-04 eV A^2
main: a -2.0 eV/A^2, b 150 eV/A^4, well depth 0.00667 eV, minimum 0.1155 A
deep: a -4.0 eV/A^2, b 150 eV/A^4, well depth 0.02667 eV, minimum 0.1633 A
T: chi exact, chi SCHA (A^2/eV), error; Newton steps
10 K: 1.5443, 1.0124, -34.4 %; 7
50 K: 1.3527, 0.9185, -32.1 %; 6
100 K: 0.9947, 0.6992, -29.7 %; 5
200 K: 0.6541, 0.4791, -26.8 %; 5
300 K: 0.5034, 0.3779, -24.9 %; 4
500 K: 0.3623, 0.2797, -22.8 %; 4
1000 K: 0.2353, 0.1873, -20.4 %; 4
T: <x^2> exact, SCHA (A^2); lower bound, classical chi (A^2/eV)
10 K: 0.00804, 0.00664; 0.6188, 14.9004
50 K: 0.00872, 0.00686; 0.5192, 2.5890
100 K: 0.01014, 0.00762; 0.3904, 1.3080
200 K: 0.01209, 0.00908; 0.2906, 0.7255
300 K: 0.01357, 0.01032; 0.2436, 0.5329
500 K: 0.01594, 0.01239; 0.1932, 0.3719
1000 K: 0.02044, 0.01631; 0.1389, 0.2375
10 K: exact gap 0.01030 eV, SCHA quantum 0.01312 eV
high-T limit of chi SCHA/exact: 0.8541
field 1 MV/cm, charge 7 e: force 0.070 eV/A
10 K in field: <x> exact 0.0797, SCHA 0.0860 A
  chi exact 0.6610, SCHA 0.6364, bare 1/K 0.3298, isolated 0.6610 A^2/eV
300 K in field: <x> exact 0.0346, SCHA 0.0274 A
  chi exact 0.4785, SCHA 0.4220, bare 1/K 0.3601, isolated 0.3978 A^2/eV
broken solution at T=0 for a below -3.099 eV/A^2
broken solution lowest at 5 K for a below -3.362 eV/A^2
deep case: false SCHA transition at 106.9 K
deep 20 K: chi exact 8.4390, symmetric 2.1996, broken 0.2667 A^2/eV
deep 300 K: chi exact 0.8098, symmetric 0.4957, broken none A^2/eV
locked cells at 300 K: chi per cell (A^2/eV)
N=1: exact 0.5034, SCHA 0.3779 (symmetric)
N=2: exact 0.8794, SCHA 0.6060 (symmetric)
N=4: exact 1.6666, SCHA 1.0074 (symmetric)
N=8: exact 3.4611, SCHA 1.7473 (symmetric)
300 K SCHA chi: one component 0.3779, three 0.2716 A^2/eV
cell volume 64 A^3, film 10 nm, layer 0.5 nm
permittivity: layer 4, film background 5
depolarising stiffness 1.6299 eV/A^2
300 K exact chi with layer 0.2765 A^2/eV
300 K mode permittivity: exact 69.7, SCHA 52.4
voltage over film at 1 MV/cm: 1.00 V
no test failed
```
